# Gain Coefficient and Transparency Current from Two Quantum-Well Laser Lengths

**Problem.** Two lasers are cut from the same quantum-well wafer. One is 500 µm long and has a threshold current density of 600 A/cm². The other is 1000 µm long and has a threshold of 400 A/cm². Each facet reflects a fraction \(R=0.32\) of the power, and the internal loss is \(a=10\ \mathrm{cm^{-1}}\). The modal gain follows the logarithmic law

\[
G(J)=G_0\ln\frac{J}{J_{\rm tr}} .
\]

Find the coefficient \(G_0\) and the transparency current density \(J_{\rm tr}\).

Here \(G\) is the gain of the optical power per unit length. It belongs to the guided mode as a whole, so the fraction of the mode that overlaps the well is already included. \(J\) is the current through the contact divided by the contact area. At \(J=J_{\rm tr}\) the well neither amplifies nor absorbs the mode. The short laser has length \(L_1=0.05\) cm and threshold \(J_1\); the long one has \(L_2=0.10\) cm and \(J_2\).

## A tempting solution

Light escapes through the facets, and this costs \(\ln(1/R)/L\) per unit length. The cost falls as the laser gets longer. An infinitely long laser loses nothing through its facets, so it seems to need no gain, and its threshold should be the transparency current density. On this reasoning

\[
G_0\ln\frac{J_{\rm th}}{J_{\rm tr}}=\frac{\ln(1/R)}{L}
\qquad\text{(wrong)} .
\]

The logarithm of the threshold is then a straight line in \(1/L\), and its intercept at \(1/L=0\) gives \(J_{\rm tr}\). The inverse lengths are 20 and 10 cm⁻¹. Going from 20 to 10 divides the threshold by \(600/400=1.5\). Going from 10 to 0 must divide it by 1.5 again:

\[
J_{\rm tr}=\frac{400}{1.5}=266.67\ \mathrm{A/cm^2}
\qquad\text{(wrong)} .
\]

The slope of the line gives \(G_0=28.10\ \mathrm{cm^{-1}}\).

## Where it fails

The internal loss of 10 cm⁻¹ was never used. With the values just found, the gain of the long laser at threshold would be

\[
28.10\,\ln\frac{400}{266.67}=28.10\times0.40547=11.39\ \mathrm{cm^{-1}} .
\]

This equals the facet loss of that laser and leaves nothing to replace the light absorbed and scattered inside it. The laser would be below threshold at its own threshold current.

The faulty step is the claim that an infinitely long laser needs no gain. It needs no gain to make up for its facets, but it still needs \(G=a\) to make up for its internal loss. The intercept is a real property of the wafer, the threshold of a very long laser, but it lies above transparency. The slope is not affected by the mistake, so \(G_0\) is correct while \(J_{\rm tr}\) is not.

## The threshold condition

Let \(P(z)\) be the power travelling along the cavity. Gain adds to it and internal loss removes from it:

\[
\frac{dP}{dz}=(G-a)P .
\]

For uniform \(G\) and \(a\), one pass multiplies the power by \(\exp[(G-a)L]\). A round trip contains two passes and two reflections, so it multiplies the power by

\[
R^2\exp[2(G-a)L] .
\]

At threshold the light must reproduce itself after a round trip, so this factor is one. The small contribution of spontaneous emission to the mode is neglected. Taking the logarithm,

\[
2\ln R+2(G-a)L=0 .
\]

Dividing by \(2L\) and using \(-\ln R=\ln(1/R)\),

\[
G=a+\frac{\ln(1/R)}{L} .
\]

The factor 2 from the two facets cancels the factor 2 from the two passes.

## Solving for the two unknowns

Both lasers are assumed to have the same gain law, internal loss, temperature and fraction of current reaching the well. Their threshold conditions are

\[
G_0\ln\frac{J_1}{J_{\rm tr}}=a+\frac{\ln(1/R)}{L_1}\equiv G_1 ,
\]

\[
G_0\ln\frac{J_2}{J_{\rm tr}}=a+\frac{\ln(1/R)}{L_2}\equiv G_2 .
\]

Subtract the second from the first. On the left, \(J_{\rm tr}\) cancels because

\[
\ln\frac{J_1}{J_{\rm tr}}-\ln\frac{J_2}{J_{\rm tr}}=\ln\frac{J_1}{J_2} .
\]

On the right, \(a\) cancels because it is common to both lasers. Therefore

\[
G_0=\frac{G_1-G_2}{\ln(J_1/J_2)}
=\frac{\ln(1/R)\left(1/L_1-1/L_2\right)}{\ln(J_1/J_2)} .
\]

This explains why the tempting solution found the right \(G_0\) without using the loss. For the second unknown, divide the condition of the long laser by \(G_0\) and exponentiate:

\[
J_{\rm tr}=J_2\,e^{-G_2/G_0} .
\]

Now the numbers. With \(\ln(1/0.32)=1.13943\), the facet losses are

\[
\frac{1.13943}{0.05}=22.789\ \mathrm{cm^{-1}},
\qquad
\frac{1.13943}{0.10}=11.394\ \mathrm{cm^{-1}} .
\]

Adding 10 cm⁻¹ to each gives \(G_1=32.789\ \mathrm{cm^{-1}}\) and \(G_2=21.394\ \mathrm{cm^{-1}}\). Their difference is 11.394 cm⁻¹, and

\[
G_0=\frac{11.394}{0.40547}=28.10\ \mathrm{cm^{-1}}=2810\ \mathrm{m^{-1}} .
\]

The exponent for the long laser is \(21.394/28.102=0.7613\), so

\[
J_{\rm tr}=400\,e^{-0.7613}=186.8\ \mathrm{A/cm^2}
=1.868\times10^{6}\ \mathrm{A/m^2} .
\]

The short laser gives the same value, \(600\,e^{-1.1668}=186.8\ \mathrm{A/cm^2}\), as it must when two equations fix two unknowns.

The coefficient \(G_0\) is the gain added when the current density is multiplied by \(e\). The gain added per unit of current density is \(dG/dJ=G_0/J\), which falls as the current rises. At threshold, the short laser therefore needs a larger increase in current density than the long one for each further unit of gain. Its increase in total current need not be larger, because its contact is also shorter.

## What the intercept means

Set \(1/L=0\) in the correct threshold condition. The threshold of a very long laser, \(J_\infty\), obeys \(G_0\ln(J_\infty/J_{\rm tr})=a\), so

\[
J_\infty=J_{\rm tr}\,e^{a/G_0},
\qquad
J_{\rm tr}=J_\infty\,e^{-a/G_0} .
\]

The tempting solution lacks only the last factor. Restoring it gives

\[
J_{\rm tr}=266.67\times0.70058=186.8\ \mathrm{A/cm^2} .
\]

The wrong value is 43 percent above the right one. For \(a\ll G_0\) the relative excess is about \(a/G_0\), and it vanishes for a lossless waveguide. The shortcut is then harmless, but here \(a/G_0\) is about 0.36.

## How errors in the data propagate

Write \(\Lambda=\ln(J_1/J_2)\). Since \(G_0\) is proportional to \(1/\Lambda\), small errors in the thresholds give

\[
\frac{\delta G_0}{G_0}=-\frac{\delta\Lambda}{\Lambda}
=-\frac{1}{\Lambda}\left(\frac{\delta J_1}{J_1}-\frac{\delta J_2}{J_2}\right) .
\]

Here \(1/\Lambda=2.466\), so a 1 percent error in one threshold becomes about 2.5 percent in \(G_0\). For transparency, insert \(1/G_0=\Lambda/(G_1-G_2)\) into the formula for \(J_{\rm tr}\) and define \(w=G_2/(G_1-G_2)\):

\[
J_{\rm tr}=J_2\,e^{-w\Lambda}
=J_2\left(\frac{J_2}{J_1}\right)^{w}
=J_2^{\,1+w}J_1^{-w} .
\]

With \(w=21.394/11.394=1.878\), the exponents are 2.878 for the long laser and −1.878 for the short one. The long laser matters more because its threshold lies closer to transparency. If \(J_1\) alone is raised by 5 percent, \(G_0\) falls to 25.1 cm⁻¹ and \(J_{\rm tr}\) to 170.5 A/cm². The exponents add up to one, so an error that multiplies both threshold current densities by the same factor, such as a wrong contact width, multiplies \(J_{\rm tr}\) by that factor and leaves \(G_0\) alone.

The same reasoning covers injection efficiency. If a fixed fraction \(\eta\) of the current reaches the well, then

\[
\ln\frac{\eta J}{\eta J_{\rm tr}}=\ln\frac{J}{J_{\rm tr}} ,
\]

and \(G_0\) is unchanged. The current density in the well at transparency is \(\eta J_{\rm tr}\), which is 149.5 A/cm² for \(\eta=0.8\).

An error \(\delta a\) common to both lasers leaves \(G_0\) unchanged and multiplies \(J_{\rm tr}\) by \(e^{-\delta a/G_0}\). A loss of 8 cm⁻¹ would give 200.6 A/cm², and a loss of 12 cm⁻¹ would give 174.0 A/cm². A loss that differs between the lasers is more serious, because it no longer cancels in the subtraction. If the short laser, which runs at the higher current density, had a loss of 11 cm⁻¹ while the long one kept 10 cm⁻¹, the results would be \(G_0=30.6\ \mathrm{cm^{-1}}\) and \(J_{\rm tr}=198.7\ \mathrm{A/cm^2}\).

The reflectivity enters \(G_0\) in proportion to \(\ln(1/R)\). It does not enter \(J_\infty\), which under the logarithmic law follows from the thresholds and lengths alone, so it affects \(J_{\rm tr}\) only through the factor \(e^{-a/G_0}\). Changing \(R\) to 0.30 gives 29.7 cm⁻¹ and 190.4 A/cm²; changing it to 0.34 gives 26.6 cm⁻¹ and 183.1 A/cm².

## How far the logarithmic law can be trusted

Two thresholds cannot test a law with two free constants. Moreover, \(J_{\rm tr}\) lies well below both data and is an extrapolation. A straight line \(G=s(J-J_{\rm tr})\) fits the same data with

\[
s=\frac{11.394}{200}=0.05697\ \mathrm{cm/A},
\qquad
J_{\rm tr}=400-\frac{21.394}{0.05697}=24.5\ \mathrm{A/cm^2} .
\]

Replacing the logarithm by a straight line thus changes \(J_{\rm tr}\) far more than the input errors considered above.

A simple band model helps to choose between the two forms. Let the well hold one electron and one hole subband with parabolic dispersion, and equal sheet densities \(n\) of electrons and holes. The density of states of each subband is constant in energy. Integrating the Fermi function over it gives the occupations at the two band edges,

\[
f_{e,h}=1-e^{-n/N_{e,h}},
\qquad
N_{e,h}=\frac{m_{e,h}k_BT}{\pi\hbar^2} ,
\]

where \(m_{e,h}\) are the effective masses. The peak gain is proportional to \(f_e+f_h-1\). The current is taken as purely radiative, with wave vector conserved, and is therefore proportional to the integral of the product of the electron and hole occupations over transition energy. The two unknown proportionality constants were fixed by the two thresholds, using numerical integration and root finding.

At 300 K, with an electron mass of 0.06 and a hole mass of 0.18 free-electron masses, this model gives \(J_{\rm tr}=186\ \mathrm{A/cm^2}\). With a hole mass of 0.40 it gives 194 A/cm², about 4 percent above the logarithmic result. At the densities sampled between the two thresholds, the gains of the logarithmic law and the band model differ by at most 0.25 percent of the latter. Within this model the logarithm is a good interpolation and a fair extrapolation to transparency, while the straight line fails badly in that extrapolation.

The logarithm must fail further out. It grows without limit at high current, whereas the band model has a maximum modal gain of 78 cm⁻¹ for the lighter hole and 109 cm⁻¹ for the heavier. It also tends to minus infinity as \(J\to0\), whereas the absorption of an empty well is finite.

A third length would test the assumed law. With \(R\) and \(a\) held fixed, the thresholds for a 2000 µm laser are 327 A/cm² from the logarithm and 300 A/cm² from the straight line. The band model gives 327 and 329 A/cm² for the two hole masses, so this length could expose the straight line if each threshold is known to about 1 percent, but it could hardly separate the other two. For a 250 µm laser the logarithm predicts 1350 A/cm² and the straight line 1000 A/cm². That laser needs a gain of \(10+2\times22.789=55.6\ \mathrm{cm^{-1}}\), a large part of the band model's maximum, so the logarithmic prediction is less secure there.

## Comparison with real lasers

The numbers are in the regime of edge emitters with InGaAs wells on GaAs. A reflectivity of 0.32 suits an uncoated facet with a refractive index of roughly 3.6. The loss of 10 cm⁻¹ is high beside good modern devices, which reach a few per centimetre or less, and the transparency current density is high for a good single well, for which roughly 100 A/cm² or less is typical. Under continuous current, real lasers break the assumption of equal temperature. As a rough estimate, let all the electrical power flow as heat straight through a 100 µm substrate of conductivity 45 W/(m K), with 1.4 V across the device. This requires a contact much wider than the substrate is thick. Under a narrower stripe the heat also spreads sideways, and for a width of 10 µm the rise is several times smaller. The temperature rise is

\[
\Delta T=\frac{(6\times10^{6}\ \mathrm{A/m^2})(1.4\ \mathrm{V})(10^{-4}\ \mathrm{m})}{45\ \mathrm{W/(m\,K)}}=18.7\ \mathrm{K}
\]

for the short laser and 12.4 K for the long one. If thresholds grow as \(e^{T/T_0}\) with a rough \(T_0=150\) K, multiplying each by \(e^{-\Delta T/T_0}\) refers it to the heat-sink temperature. The extraction then gives \(G_0=31.3\ \mathrm{cm^{-1}}\), 11 percent higher, and \(J_{\rm tr}=185.9\ \mathrm{A/cm^2}\), almost unchanged. The near cancellation follows from the exponents found above: the two corrections to \(\ln J_{\rm tr}\) are \(-2.878\times12.4/150\) and \(+1.878\times18.7/150\), which are nearly equal and opposite. This is an accident of the present numbers; with other lengths, losses or thresholds, heating can shift \(J_{\rm tr}\) noticeably. Short current pulses, with little heating during each pulse, reduce this distortion of \(G_0\).

Numbers in the example were calculated in double precision.
